# How do electron and hole escape from an InGaN/GaN quantum well respond to temperature, depth and width?

I model an InGaN well in GaN at 300 K. The GaN gap is 3.44 eV (300 K, compiled value, Wing 2021). All other parameters are assumed:

- well gap 2.8 eV, with a fraction 0.7 of the gap difference in the conduction band and the rest in the valence band;
- confinement energies $E_1$ of 0.14 eV (electron) and 0.02 eV (hole);
- masses of 0.2 (electron) and 1.8 (hole) free-electron masses, equal in well and barrier;
- a GaN reservoir of width $L_s$ = 100 nm on one side of the well, the other side being closed.

What happens to the escape time $\tau_e$, the capture time $\tau_c$ and the ratio of reservoir to well population if I change one thing at a time?

---

## Answer

**Premises.** The bands are flat, both populations are nondegenerate and thermal at the lattice temperature $T$, and the reservoir is uniform. Every carrier that reaches the well from the reservoir is captured. One spin-degenerate parabolic subband is counted in the well. Hole energies are counted downward.

Let $N_w$ and $N_b$ be the numbers per area in well and reservoir. The barrier $E_b$ runs from the subband edge to the GaN band edge, so it equals the band offset minus $E_1$.

A Maxwellian gas of density $N_b/L_s$ sends a flux $(N_b/L_s)\sqrt{k_BT/2\pi m}$ onto the well. Setting this equal to $N_b/\tau_c$ gives

$$\tau_c=L_s\sqrt{\frac{2\pi m}{k_BT}}.$$

In equilibrium, capture balances escape, $N_b/\tau_c=N_w/\tau_e$. Hence

$$r\equiv\frac{\tau_c}{\tau_e}=\left(\frac{N_b}{N_w}\right)_{\rm eq}=\frac{L_sN_c}{N_{2D}}\,e^{-E_b/k_BT},$$

with $N_c=2(2\pi mk_BT/h^2)^{3/2}$ and $N_{2D}=4\pi mk_BT/h^2$. Since $N_c/N_{2D}=\sqrt{2\pi mk_BT}/h$, dividing $\tau_c$ by $r$ leaves

$$\tau_e=\frac{h}{k_BT}\,e^{E_b/k_BT}.$$

Without recombination or injection, $r$ is also the steady population ratio. The starting point is:

| | Electron | Hole |
|---|---|---|
| $E_b$ (eV) | 0.308 | 0.172 |
| $\tau_c$ (ps) | 1.66 | 4.99 |
| $\tau_e$ (ns) | 23.9 | 0.124 |
| $r$ | 6.96 × 10⁻⁵ | 0.0402 |

### 1. Replace the electron by a hole

**Reasoning.** The hole has the lower barrier, so it escapes sooner. Its larger mass does not slow escape at fixed $E_b$, because $m$ cancels in $\tau_e$. The mass does lengthen capture, as $\sqrt m$. Both changes raise $r$.

**Calculation.** The escape time falls by a factor of 193. The capture time grows by a factor of 3.00. The ratio $r$ therefore grows by their product, 578.

### 2. Heat the well to 400 K, with barriers fixed

**Reasoning.** Differentiating the results gives

$$\frac{d\ln\tau_e}{d\ln T}=-\left(1+\frac{E_b}{k_BT}\right),\qquad \frac{d\ln r}{d\ln T}=\frac12+\frac{E_b}{k_BT}.$$

Escape speeds up for both carriers, and more strongly for the electron, which has the higher barrier.

**Calculation.** The electron escape time is multiplied by 0.0382, the hole escape time by 0.142. Capture times are multiplied by $\sqrt{T_1/T_2}$ = 0.866, where $T_1$ and $T_2$ are the initial and final temperatures. The ratio $r$ grows by factors of 22.7 for electrons and 6.09 for holes.

### 3. Raise the well gap by 0.1 eV

**Reasoning.** Keep the offset fractions and confinement energies fixed. Both barriers drop, but the electron barrier takes the larger share. Escape shortens for both, and the electron loses more of its advantage. Capture is unchanged.

**Calculation.** The barriers drop by 0.0700 eV and 0.0300 eV. The escape times become 1.59 ns for the electron and 0.0389 ns for the hole. The electron still stays longer. Each $r$ grows by the factor by which its $\tau_e$ shrinks: 15.0 and 3.19.

### 4. Double the reservoir width

**Reasoning.** A carrier leaving the well meets the same barrier, so $\tau_e$ stays put. A reservoir carrier is spread over twice the width and arrives half as often.

**Calculation.** For both carriers, $\tau_c$ and $r$ double.

### 5. Widen the well

**Reasoning.** With one subband, the well width $L_w$ acts through $E_1$: widening lowers $E_1$, raises $E_b$ and lengthens $\tau_e$.

For a well wide enough to hold a uniform classical gas, count the barrier $V_0$ from the band edge inside the well instead. The escaping flux is then $(N_w/L_w)\sqrt{k_BT/2\pi m}\,e^{-V_0/k_BT}$, so

$$\tau_e=L_w\sqrt{\frac{2\pi m}{k_BT}}\,e^{V_0/k_BT}.$$

**Calculation.** In this wide-well limit, doubling $L_w$ at fixed $V_0$ doubles $\tau_e$. Since $\tau_c$ is unchanged, $r=(L_s/L_w)e^{-V_0/k_BT}$ halves.